# Does a Germanium–Germanium Bond Create a Midgap State?

**Q:** In a germanium–selenium glass the regular bond is Ge–Se. A Ge–Ge bond is a mistake in the network, and a mistake in the network is a defect. So each one should put a state near the middle of the gap, where it can trap charge. Is that not enough?

**A:** It tells us that the bond is chemically different, but not where its levels lie. Let us calculate them. Each Ge atom points one hybrid orbital at the other. Call these $h_1$ and $h_2$, take them as orthogonal, and give both the energy $\varepsilon$. Their coupling is $\langle h_1|H|h_2\rangle=-V$ with $V>0$. The even and odd combinations are

$$b=\frac{h_1+h_2}{\sqrt2},\qquad a=\frac{h_1-h_2}{\sqrt2}.$$

The energy of $b$ is $\tfrac12(\varepsilon+\varepsilon-2V)=\varepsilon-V$. For $a$ the cross terms change sign, which gives $\varepsilon+V$.

Now take round numbers. Put the valence edge at $E_v=0$, the conduction edge at $E_c=2.0$ eV, the hybrid at $\varepsilon=1.2$ eV and the coupling at $V=2.5$ eV. The levels are $1.2-2.5=-1.3$ eV and $1.2+2.5=3.7$ eV. A single unbonded hybrid would lie in the gap, but the bond has moved both levels out of it.

**Q:** That is an isolated pair. In the glass, the valence states below should push the bonding level up, and the conduction states above should push the antibonding level down. Why should they not meet in the gap?

**A:** Those pushes are real, and four orbitals suffice to show them. Add one valence orbital $v$, even about the bond centre, and one conduction orbital $c$, odd about it. Their energies are $\varepsilon_v$ and $\varepsilon_c$. In the order $h_1,h_2,v,c$,

$$H=\begin{pmatrix}\varepsilon&-V&t_v/\sqrt2&t_c/\sqrt2\\-V&\varepsilon&t_v/\sqrt2&-t_c/\sqrt2\\t_v/\sqrt2&t_v/\sqrt2&\varepsilon_v&0\\t_c/\sqrt2&-t_c/\sqrt2&0&\varepsilon_c\end{pmatrix}.$$

The coupling of $v$ to $b$ is $\frac1{\sqrt2}\left(\frac{t_v}{\sqrt2}+\frac{t_v}{\sqrt2}\right)=t_v$, and its coupling to $a$ cancels. Likewise $c$ couples to $a$ with strength $t_c$ and not to $b$. The problem splits into two pairs, with

$$(E-\varepsilon+V)(E-\varepsilon_v)=t_v^2,\qquad (E-\varepsilon-V)(E-\varepsilon_c)=t_c^2 .$$

Solving each quadratic, and keeping the upper even root and the lower odd root, gives

$$E_b=\frac{\varepsilon-V+\varepsilon_v}{2}+\sqrt{\left(\frac{\varepsilon-V-\varepsilon_v}{2}\right)^2+t_v^2},$$

$$E_a=\frac{\varepsilon+V+\varepsilon_c}{2}-\sqrt{\left(\frac{\varepsilon+V-\varepsilon_c}{2}\right)^2+t_c^2}.$$

The hybrids bring two electrons and $v$ brings two. These four fill both even levels, so $E_b$ is the highest filled level and $E_a$ the lowest empty one, provided that $E_b<E_a$.

Let the valence band have half-width $W_v=1.0$ eV and the conduction band $W_c=1.5$ eV. I place $v$ and $c$ at the band centres, $\varepsilon_v=-1.0$ eV and $\varepsilon_c=3.5$ eV, and choose $t_v=0.5$ eV and $t_c=0.6$ eV. Then

$$E_b=-1.15+\sqrt{0.15^2+0.5^2}=-0.63\ \text{eV},$$
$$E_a=3.6-\sqrt{0.1^2+0.6^2}=2.99\ \text{eV}.$$

The levels did move towards the gap, but neither reached it.

**Q:** Yet $-0.63$ eV is above your valence orbital at $-1.0$ eV. Is that not a state split off from the valence states?

**A:** It is above the centre of the band, but a gap state must be above its edge. An upper root of a coupled pair is always above both starting energies, so comparison with $\varepsilon_v$ would report a "defect state" for every bond.

The proper condition is $E_b>E_v$. The lower even root lies below $\varepsilon_v$, hence below $E_v$. The upper root therefore exceeds $E_v$ when the quadratic $(E-\varepsilon+V)(E-\varepsilon_v)-t_v^2$ is negative at $E=E_v$. Since $E_v-\varepsilon_v=W_v$, this means

$$(E_v-\varepsilon+V)W_v<t_v^2\quad\Longrightarrow\quad V<\varepsilon-E_v+\frac{t_v^2}{W_v}.$$

The mirror argument for the empty level gives $V<E_c-\varepsilon+t_c^2/W_c$. Our thresholds are $1.2+0.25=1.45$ eV and $0.8+0.24=1.04$ eV. The chosen bond, at 2.5 eV, exceeds both.

**Q:** You have squeezed a whole band into one level at its centre. States at the band edge are much closer to the gap. Could they not reverse the answer?

**A:** They change the threshold, so let us include them. Replace $v$ by a long chain of orbitals at energy $\varepsilon_v$, with neighbour coupling $W_v/2$. Its band has half-width $W_v$, and the density of states at its end falls to zero as a square root at the edges. Let $b$ couple to the first site, and write $x=E-\varepsilon_v$.

Define $g$ by $\psi_1=g\,t_v\psi_b$, where $\psi_1$ is the amplitude on the first site. Removing that site leaves the same infinite chain, so $\psi_2=g(W_v/2)\psi_1$. The equation on site 1 is then

$$x\psi_1=t_v\psi_b+\frac{W_v}{2}\psi_2=t_v\psi_b+\frac{W_v^2}{4}g\,\psi_1 .$$

Hence $g=1/(x-W_v^2g/4)$, or $\tfrac14W_v^2g^2-xg+1=0$. The root that vanishes at large $x$ is

$$g(x,W)=\frac{2}{W^2}\left(x-\sqrt{x^2-W^2}\right),\qquad x\ge W .$$

The shift of $b$ is $t_v^2g$. At the edge $g=2/W_v$, whereas the single central level gave $1/W_v$. The band shape doubles the shift there, and the thresholds become $1.2+0.50=1.70$ eV and $0.8+0.48=1.28$ eV.

**Q:** And the couplings you left out? The bonding combination must also feel the conduction band.

**A:** It does, and that pushes it down, towards the valence band. The valence band likewise pushes the antibonding combination up. Give each hybrid its own valence chain and its own conduction chain, with couplings $t_v$ and $t_c$. Even combinations of chain orbitals couple to $b$ and odd ones to $a$, with unchanged strengths. In the gap both combinations have the same shift,

$$S(E)=t_v^2\,g(E-\varepsilon_v,W_v)-t_c^2\,g(\varepsilon_c-E,W_c),$$

where the minus sign appears because the conduction band lies above $E$. With $F(E)=E-S(E)$, the gap levels obey

$$F(E_b)=\varepsilon-V,\qquad F(E_a)=\varepsilon+V .$$

For $x>W$, $dg/dx=\frac{2}{W^2}\left(1-\frac{x}{\sqrt{x^2-W^2}}\right)<0$. Both terms of $S$ therefore fall as $E$ rises, so $F'>1$. Each equation has at most one solution in the gap. Provided the unbonded hybrid level itself is in the gap, the conditions are

$$V<\varepsilon-F(E_v)\ \text{(filled)},\qquad V<F(E_c)-\varepsilon\ \text{(empty)}.$$

At the valence edge the two bands contribute $0.500-0.108$ eV, so $F(E_v)=-0.392$ eV. At the conduction edge they contribute $0.086-0.480$ eV, so $F(E_c)=2.394$ eV. The thresholds are

$$1.2+0.392=1.59\ \text{eV},\qquad 2.394-1.2=1.19\ \text{eV}.$$

Solving for the levels by numerical root finding gives this comparison, in eV:

| $V$ | Cluster $E_b,E_a$ | With bands: gap levels |
|---|---|---|
| 0.3 | 1.02, 1.33 | 0.89, 1.41 |
| 1.0 | 0.38, 1.97 | 0.31, 1.93 |
| 1.4 | 0.04, 2.30 | 0.05, none |
| 2.5 | −0.63, 2.99 | none, none |

The cluster gives the right trend, but it is not a bound. Between $V=1.45$ and 1.59 eV it misses a shallow filled gap state. It also fails for very small $V$: below 0.135 eV its $E_b$ rises above its $E_a$, because $b$ feels only the valence orbital and $a$ only the conduction orbital. With all couplings restored, $b$ and $a$ correctly become degenerate at $V=0$.

**Q:** If the strong bond has no gap level, where did its two states go?

**A:** They are spread through the bands. I diagonalized the two hybrids with four chains of 120 sites each. At $V=2.5$ eV, 98.4% of the bonding combination lies in valence-band states and 98.8% of the antibonding combination in conduction-band states. The small remainders are mixed into the opposite bands. The bond has not vanished; it has no separate level in the gap.

**Q:** Then a weaker bond does give a gap state. Is my midgap state simply the usual case of a slightly weak bond?

**A:** Not in this model. Call a level "midgap" if it is within 0.25 eV of the centre, that is, between 0.75 and 1.25 eV. At $V=0$ the unbonded hybrid level, shifted by both bands, is at 1.15 eV. As $V$ grows, $E_b$ descends from there and leaves the window at 0.75 eV. The coupling at that point follows without solving for a root:

$$V=\varepsilon-F(0.75\ \text{eV})=0.46\ \text{eV}.$$

The empty level rises from 1.15 eV and leaves through the top of the window at a smaller $V$. With this hybrid energy and this host, a midgap level therefore needs $V$ below 0.46 eV, about a fifth of the strong-bond value. Such a state is better described as that of a nearly broken bond. The number depends on having placed $\varepsilon$ near the gap centre: since $V=\varepsilon-F(0.75\ \text{eV})$, raising $\varepsilon$ to 1.6 eV raises the limit to 0.86 eV.

The speed of the descent has a useful meaning. Differentiating $F(E_b)=\varepsilon-V$ gives $dE_b/dV=-1/F'(E_b)$. The derivative of an eigenvalue is also the expectation value of $\partial H/\partial V$. For a normalized even state with equal real amplitudes $\psi_h$ on the hybrids, this is $-2\psi_h^2$, minus the total weight $Z$ on the hybrids. Thus

$$Z=\frac1{F'(E_b)},\qquad \frac{dE_b}{dV}=-Z .$$

The odd state has amplitudes of opposite sign, so $dE_a/dV=+Z$ with its own $Z$. At $V=1.0$ eV the weights are 0.76 for the filled state and 0.55 for the empty one. Near an edge $dg/dx$ diverges, so $F'\to\infty$ and $Z\to0$: the state spreads into the surroundings as it merges with the band.

**Q:** Suppose I keep the strong bond but change the glass. Does it stay out of the gap?

**A:** Not necessarily. Lower the whole valence band by 1.5 eV, holding its width, the couplings, the hybrid energy and the conduction band fixed. The new edge is $E_v=-1.5$ eV and the gap is 3.5 eV. The filled-level threshold rises to 3.13 eV, above our $V=2.5$ eV. The same bond now has a gap level at $-1.16$ eV, which is 0.34 eV above the new edge.

So bond strength alone does not decide the matter. But this level is still far from midgap: the new gap centre is at $0.25$ eV, about 1.4 eV higher. "In the gap" and "at midgap" are different claims.

**Q:** Real sites are not symmetric. If one Ge atom has different neighbours, might the asymmetry bring a level back to the centre?

**A:** Let the hybrid energies be $\varepsilon+D$ and $\varepsilon-D$, keeping their mean and the host shift $S$ the same. The amplitude equations are

$$(F-\varepsilon-D)\psi_1=-V\psi_2,\qquad (F-\varepsilon+D)\psi_2=-V\psi_1 .$$

Substituting one into the other gives $(F-\varepsilon)^2-D^2=V^2$, so

$$F(E)=\varepsilon\mp\sqrt{V^2+D^2}.$$

Asymmetry acts like a stronger coupling and separates the levels further. For $V=1.0$ eV and $D=0.5$ eV the effective coupling is 1.12 eV, and the gap levels move from 0.31 and 1.93 eV to 0.22 and 1.99 eV. This argument does not cover a change in the mean hybrid energy or different band couplings on the two sides.

**Q:** Does the absence of a gap state depend on your square-root band edge?

**A:** Strictly, yes. Suppose instead that the valence density of states is constant and ends in a step. Averaging $1/(x-y)$ over $-W_v<y<W_v$ gives $g=\frac1{2W_v}\ln\frac{x+W_v}{x-W_v}$, which diverges at the edge. A state then splits off for any $V$. Keeping only the valence coupling, its height $\delta$ above the edge satisfies

$$\delta+E_v-\varepsilon+V=\frac{t_v^2}{2W_v}\ln\frac{2W_v+\delta}{\delta}.$$

For the strong bond the left side is nearly 1.3 eV and the prefactor is 0.125 eV. Hence $\delta\approx2e^{-10.4}$ eV, or 0.06 meV. That is a band-edge state for any practical purpose, not a midgap trap.

**Q:** How close is all this to a real selector device?

**A:** The gap of 2 eV is a rough value for glass near the composition GeSe$_2$; Ge-rich films, where Ge–Ge bonds are more common, have smaller gaps. The hybrid energy, band widths and couplings are round model parameters, not a calculation for a particular composition, so the thresholds are illustrative.

To express them as lengths, I set the bond length in the model to $d_0=0.245$ nm and try $V\propto d^{-2}$ and an exponential law with the same slope at $d_0$. The strong bond reaches the gap-state threshold near 0.31 or 0.30 nm, a stretch of over 20%. The midgap threshold falls at 0.57 or 0.45 nm. Those last values are far outside bonding distances, so they indicate a broken bond. Their disagreement shows how strongly the predicted length depends on the assumed law.

Thermal vibration is a smaller effect. For a harmonic bond of assumed stiffness 100 N/m at 358 K, with zero-point motion included, the root-mean-square length change is 7.25 pm. Since $|\delta V|=2V\,\delta d/d_0$, this is 0.15 eV in coupling, against a margin of $2.5-1.59=0.91$ eV. A field of 1 MV/cm along the bond drops 25 meV across it, so $D$ is half that and the effective coupling changes by only 0.03 meV.

Electron repulsion matters more for weak bonds. For two electrons on an isolated pair, the covalent and ionic singlets have energies 0 and $U$ and coupling $-2V$, measured from $2\varepsilon$. Their lower energy is $U/2-\sqrt{U^2/4+4V^2}$. Subtracting the one-electron energy $-V$, and then the mean-field level $-V+U/2$, leaves the correction

$$\Delta E=2V-\sqrt{\frac{U^2}{4}+4V^2}.$$

With an assumed $U=1$ eV this is $-0.025$ eV at $V=2.5$ eV but $-0.18$ eV at $V=0.3$ eV. The midgap threshold is thus only a one-electron estimate. Real glasses also have a spread of local geometries, adjoining Ge–Ge bonds that couple to one another, disordered band edges and atoms that relax after capturing charge. These could create or move gap states at particular sites, and the results above hold for an isolated bond only. Adjoining bonds matter in particular. Two hybrids on one Ge atom couple with $V_1=(\varepsilon_p-\varepsilon_s)/4$, roughly 2 eV. In a long Ge chain with alternating couplings $V$ and $V_1$, the bare levels nearest the centre lie at $\varepsilon\mp|V-V_1|$. Unstretched bonds with $V=2.5$ eV then give filled gap levels once $V_1$ exceeds $2.5-1.59=0.91$ eV.

**Q:** So if I find a Ge–Ge bond in a structural model, what should I ask before calling it a trap?

**A:** Ask how strongly its two hybrids are coupled, where their mean energy lies relative to both band edges, and how strongly the bands shift them. Ask also whether it adjoins other Ge–Ge bonds, since a chain of well-formed bonds can have gap levels that a single one lacks. In this model an isolated well-formed bond in the 2 eV host has no gap level, the same bond in the wider-gap host has one near the valence edge, and a nearly broken bond in the 2 eV host has one near midgap, because the hybrid energy was placed there. Counting Ge–Ge bonds does not distinguish these three cases.
